# Thomas-Fermi screening in an electrode beside a low-k dielectric: a program that tests the result

```python
"""Potential drop inside a Thomas-Fermi electrode beside a dielectric.
Result under test: drop = k * F * lam / eps_b.
k: dielectric permittivity; F: field in the dielectric (V/nm);
lam: screening length (nm); eps_b: background permittivity of the metal.
Metal at x < 0, dielectric at x > 0; lengths in nm, potentials in V.
The barrier part uses the same k for the applied field and the image force.
Its barrier top is the outer maximum of the energy, sought beyond 0.3 nm; for
k > eps_b the screened model's energy rises above it within about 0.03 nm of
the surface, where the continuum description isn't reliable.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import spherical_jn

k, F, lam, eps_b, temperature = 2.5, 0.1, 0.05, 1.0, 300.0
e_over_eps0 = sc.e / sc.epsilon_0 * 1e9          # V nm
coulomb = e_over_eps0 / (4 * np.pi)              # V nm
kT = sc.k * temperature / sc.e                   # eV
drop = k * F * lam / eps_b
extra_thickness = k * lam / eps_b

# Free-electron metal that has this screening length
a0 = sc.physical_constants["Bohr radius"][0] * 1e9
kF = np.pi * a0 * eps_b / (4 * lam**2)
EF = (sc.hbar * kF * 1e9)**2 / (2 * sc.m_e * sc.e)


def electron_density(energy):
    """Electrons per nm^3 for a Fermi energy in eV."""
    momentum = np.sqrt(2 * sc.m_e * energy * sc.e)
    return (momentum / sc.hbar)**3 / (3 * np.pi**2) * 1e-27


n0 = electron_density(EF)
step = 1e-3 * EF
dos = (electron_density(EF + step) - electron_density(EF - step)) / (2 * step)
screening = e_over_eps0 * dos                    # 1/nm^2
assert abs(np.sqrt(eps_b / screening) / lam - 1) < 1e-5


def solve_layers(Q, h=0.001, metal=1.0, film=2.0):
    """Finite volumes: 0 V deep in metal, 1 V at the far side of the film."""
    n_metal, n_film = round(metal / h), round(film / h)
    perm = np.r_[np.full(n_metal, eps_b), np.full(n_film, k)]
    source = perm * Q**2 + np.r_[np.full(n_metal, screening), np.zeros(n_film)]
    size = n_metal + n_film - 1
    bands = np.zeros((3, size))
    bands[0, 1:] = -perm[1:-1]
    bands[2, :-1] = -perm[1:-1]
    bands[1] = perm[:-1] + perm[1:] + h**2 * (source[:-1] + source[1:]) / 2
    rhs = np.zeros(size)
    rhs[-1] = perm[-1]
    phi = np.r_[0.0, solve_banded((1, 1), bands, rhs), 1.0]
    x = (np.arange(size + 2) - n_metal) * h
    return x, phi, n_metal, film


x, phi, surface, film = solve_layers(0.0)
film_field = (1 - phi[surface]) / film
drop_numeric = phi[surface] / film_field * F
assert abs(drop_numeric / drop - 1) < 2e-4
assert abs(film_field * (film + extra_thickness) - 1) < 2e-4
xm, pm = x[:surface + 1], phi[:surface + 1]
mean_depth = -np.trapezoid(xm * pm, xm) / np.trapezoid(pm, xm) \
    if hasattr(np, "trapezoid") else -np.trapz(xm * pm, xm) / np.trapz(pm, xm)
assert abs(mean_depth / lam - 1) < 1e-3


# Image force: response of the screened metal to in-plane wavevector Q
def image_coefficient(Q):
    s = np.sqrt(Q**2 + 1 / lam**2)
    return (eps_b * s - k * Q) / (eps_b * s + k * Q)


Q_test = 2.0
_, phi_Q, surface, film = solve_layers(Q_test)
r = image_coefficient(Q_test)
expected = (1 - r) / (np.exp(Q_test * film) - r * np.exp(-Q_test * film))
assert abs(phi_Q[surface] / expected - 1) < 5e-4


def electron_energy(z, screened):
    """Energy (eV) relative to the zero-field barrier, at distance z."""
    response = image_coefficient if screened else (lambda Q: 1.0)
    integral = quad(lambda Q: response(Q) * np.exp(-2 * Q * z), 0, 20 / z,
                    epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    return -F * z - (drop if screened else 0) - coulomb / (2 * k) * integral


def barrier_top(screened):
    best = minimize_scalar(lambda z: -electron_energy(z, screened),
                           bounds=(0.3, 4), method="bounded",
                           options={"xatol": 1e-7})
    return best.x, best.fun


x_ideal, lowering_ideal = barrier_top(False)
x_screened, lowering_screened = barrier_top(True)
schottky = np.sqrt(coulomb * F / k)
assert abs(lowering_ideal / schottky - 1) < 1e-6
assert abs(lowering_screened - lowering_ideal) < 0.02 * drop
assert abs(x_ideal - x_screened - extra_thickness) < 0.02


# Nonlinear Thomas-Fermi: first integral of Poisson's equation
def first_integral(u):
    stored = EF * (0.4 * ((1 + u)**2.5 - 1) - u)
    return e_over_eps0 * n0 * stored / eps_b - (k * F / eps_b)**2 / 2


drop_cathode = EF * brentq(first_integral, 1e-5, 0.1, xtol=1e-14)
drop_anode = -EF * brentq(first_integral, -0.1, -1e-5, xtol=1e-14)
u = drop / EF
assert abs((1 - drop_cathode / drop) / (u / 12) - 1) < 0.02
assert abs((drop_anode / drop - 1) / (u / 12) - 1) < 0.02

# Thermal smearing at fixed electron density
t = kT / EF


def thermal_mean(power, mu):
    return quad(lambda z: (mu + t * z)**power * 0.25 / np.cosh(z / 2)**2,
                -40, 40, epsabs=1e-13, epsrel=1e-12, limit=300)[0]


mu = brentq(lambda m: thermal_mean(1.5, m) - 1, 0.99, 1.01, xtol=1e-14)
thermal_change = thermal_mean(0.5, mu)**-0.5 - 1
assert abs(thermal_change / (np.pi**2 * t**2 / 24) - 1) < 0.02


# Nonlocal response with specular reflection of electrons at the surface
def lindhard(y):
    return 0.5 + (1 - y**2) / (4 * y) * np.log(abs((1 + y) / (1 - y)))


y0 = 0.6
direct = quad(lambda s: s * np.log(abs((s + y0) / (s - y0))), 0, 1,
              points=[y0], limit=200)[0] / (2 * y0)
assert abs(direct - lindhard(y0)) < 1e-6


def effective_length(shape):
    a2 = 1 / (2 * kF * lam)**2
    def integrand(y):
        return 1 / (y**2 + a2 * shape(y))
    total = quad(integrand, 0, 1, limit=200)[0]
    total += quad(integrand, 1, 50, limit=200)[0] + 1 / 50
    return total / (np.pi * kF * eps_b)


assert abs(effective_length(lambda y: 1.0) / lam - 1) < 1e-4
length_nonlocal = effective_length(lindhard)

# Missing electrons next to a hard wall fix the positive background's edge
from_states = 1.5 * quad(lambda s: (1 - s**2) * np.cos(2 * s), 0, 1)[0]
assert abs(from_states - 3 * spherical_jn(1, 2.0) / 2.0) < 1e-10
deficit = quad(lambda v: 3 * spherical_jn(1, v) / v, 0, 400, limit=1000)[0]
edge_shift = 3 * np.pi / (8 * kF)
assert abs(deficit / (2 * kF) / edge_shift - 1) < 1e-4

sheet = sc.epsilon_0 * k * F * 1e9               # C/m^2
print(f"Dielectric permittivity k: {k:.1f}")
print(f"Field in dielectric: {F * 10:.2f} MV/cm")
print(f"Screening length: {lam:.3f} nm")
print(f"Background permittivity of metal: {eps_b:.1f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Field just inside metal: {k * F / eps_b * 10:.2f} MV/cm")
print(f"Internal drop, formula: {drop * 1e3:.3f} mV")
print(f"Internal drop, finite volumes: {drop_numeric * 1e3:.3f} mV")
print(f"Drop if k were omitted: {F * lam * 1e3:.2f} mV")
print(f"Sheet charge magnitude: {sheet * 100:.4f} uC/cm2")
print(f"Sheet electron number: {sheet / sc.e * 1e-18:.5f} per nm2")
print(f"Mean charge depth, finite volumes: {mean_depth:.5f} nm")
print(f"Equivalent extra dielectric thickness: {extra_thickness:.4f} nm")
print(f"Fermi wavevector: {kF:.3f} 1/nm")
print(f"Fermi wavelength: {2 * np.pi / kF:.3f} nm")
print(f"Fermi energy: {EF:.3f} eV")
print(f"Electron density: {n0:.1f} per nm3")
print(f"Drop over Fermi energy: {u:.3e}")
print(f"Thermal energy: {kT * 1e3:.2f} meV")
print(f"Barrier lowering, perfect conductor: {lowering_ideal * 1e3:.3f} meV")
print(f"Barrier lowering, screened metal: {lowering_screened * 1e3:.3f} meV")
print(f"Naive sum of lowering and drop: {(lowering_ideal + drop) * 1e3:.3f} meV")
print(f"Barrier top position, perfect conductor: {x_ideal:.3f} nm")
print(f"Barrier top position, screened metal: {x_screened:.3f} nm")
print(f"Naive emission factor from drop: {np.exp(drop / kT):.3f}")
factor = np.exp((lowering_screened - lowering_ideal) / kT)
print(f"Emission factor with screened image: {factor:.4f}")
print(f"Nonlinear change of drop, cathode: {(drop_cathode - drop) * 1e6:.3f} uV")
print(f"Nonlinear change of drop, anode: {(drop_anode - drop) * 1e6:.3f} uV")
print(f"Thermal relative change of length: {thermal_change:.2e}")
print(f"Nonlocal effective length: {length_nonlocal:.4f} nm")
print(f"Nonlocal drop: {k * F * length_nonlocal * 1e3:.2f} mV")
print(f"Hard-wall background edge displacement: {edge_shift:.4f} nm")
print(f"Potential across that displacement: {k * F * edge_shift * 1e3:.2f} mV")
print("checks complete")
```

Output:

```
Dielectric permittivity k: 2.5
Field in dielectric: 1.00 MV/cm
Screening length: 0.050 nm
Background permittivity of metal: 1.0
Temperature: 300 K
Field just inside metal: 2.50 MV/cm
Internal drop, formula: 12.500 mV
Internal drop, finite volumes: 12.499 mV
Drop if k were omitted: 5.00 mV
Sheet charge magnitude: 0.2214 uC/cm2
Sheet electron number: 0.01382 per nm2
Mean charge depth, finite volumes: 0.05000 nm
Equivalent extra dielectric thickness: 0.1250 nm
Fermi wavevector: 16.625 1/nm
Fermi wavelength: 0.378 nm
Fermi energy: 10.530 eV
Electron density: 155.2 per nm3
Drop over Fermi energy: 1.187e-03
Thermal energy: 25.85 meV
Barrier lowering, perfect conductor: 239.997 meV
Barrier lowering, screened metal: 239.944 meV
Naive sum of lowering and drop: 252.497 meV
Barrier top position, perfect conductor: 1.200 nm
Barrier top position, screened metal: 1.074 nm
Naive emission factor from drop: 1.622
Emission factor with screened image: 0.9980
Nonlinear change of drop, cathode: -1.236 uV
Nonlinear change of drop, anode: 1.237 uV
Thermal relative change of length: 2.48e-06
Nonlocal effective length: 0.0527 nm
Nonlocal drop: 13.19 mV
Hard-wall background edge displacement: 0.0709 nm
Potential across that displacement: 17.72 mV
checks complete
```
